# Thermal Oxidation of Silicon Carbide with Oxygen Supply and Carbon-Monoxide Removal: a numerical check

```python
"""Oxidation of SiC with O2 supply and CO removal through the oxide.

Result under test: X^2 + A X = B (t + tau), where
  S = nu k_f/D_o + k_r/D_c
  A = 2 (1 + nu k_f/h_o + k_r/h_c) / S
  B = 2 (k_f c_gas - k_r p_gas) / (N S)
X: oxide thickness; N: SiO2 units per volume; nu: O2 per SiC unit.
c, p: dissolved O2 and CO; c_gas, p_gas: values in equilibrium with gas.
D_o, D_c: diffusivities of O2 and CO; h_o, h_c: surface transfer.
Interface law: r = k_f c_i - k_r p_i, SiC units per area and time.
Units of the example: nm, s, molecules per nm^3.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from scipy.special import erf


def coefficients(m):
    """A and B of the derived growth law."""
    s = m["nu"] * m["k_f"] / m["D_o"] + m["k_r"] / m["D_c"]
    surface = 1 + m["nu"] * m["k_f"] / m["h_o"] + m["k_r"] / m["h_c"]
    drive = m["k_f"] * m["c_gas"] - m["k_r"] * m["p_gas"]
    return 2 * surface / s, 2 * drive / (m["N"] * s)


def thickness(m, t, x0=0.0):
    """Positive root of the growth law."""
    a, b = coefficients(m)
    bt = b * t + x0**2 + a * x0
    return 2 * bt / (a + np.sqrt(a * a + 4 * bt))


def solve_fluxes(m, x):
    """Solve the flux balances for c_0, c_i, p_0, p_i, r."""
    nu = m["nu"]
    matrix = np.array([
        [1, 0, 0, 0, nu / m["h_o"]],
        [-1, 1, 0, 0, nu * x / m["D_o"]],
        [0, 0, 1, 0, -1 / m["h_c"]],
        [0, 0, -1, 1, -x / m["D_c"]],
        [0, -m["k_f"], 0, m["k_r"], 1]], dtype=float)
    return np.linalg.solve(matrix, [m["c_gas"], 0, m["p_gas"], 0, 0])


def grow(rate, t_end, x0=0.0):
    """Integrate dX/dt = rate(X) numerically."""
    sol = solve_ivp(lambda t, y: [rate(y[0])], (0, t_end), [x0],
                    method="RK45", rtol=1e-9, atol=1e-9)
    assert sol.success
    return sol.y[0, -1]


def o2_per_sic(carbon_oxide_oxygen):
    """O2 per SiC from conservation of Si, C and O."""
    # columns: SiC, O2, SiO2, carbon oxide
    elements = sp.Matrix([[1, 0, 1, 0], [1, 0, 0, 1],
                          [0, 2, 2, carbon_oxide_oxygen]])
    null = elements.nullspace()
    assert len(null) == 1
    return float(null[0][1] / null[0][0])


def moving_boundary(m, x0, t_end, cells=40):
    """Time-dependent diffusion of both gases in a growing oxide."""
    d = 1.0 / cells
    faces = (np.arange(cells) + 0.5) * d
    width = np.full(cells, d)
    width[-1] = d / 2
    nodes = np.arange(1, cells + 1) * d
    _, c_i, _, p_i, _ = solve_fluxes(m, x0)
    c = m["c_gas"] + (c_i - m["c_gas"]) * nodes
    p = m["p_gas"] + (p_i - m["p_gas"]) * nodes

    def gas_change(u, u_gas, diff, sink, x, speed):
        full = np.concatenate(([u_gas], u))
        flux = -diff * np.diff(full) / (d * x)
        flux -= faces * speed * (full[1:] + full[:-1]) / 2
        out = np.append(flux[1:], sink)
        return ((flux - out) / width - u * speed) / x

    def rhs(t, y):
        c, p, x = y[:cells], y[cells:-1], y[-1]
        r = m["k_f"] * c[-1] - m["k_r"] * p[-1]
        v = r / m["N"]
        dc = gas_change(c, m["c_gas"], m["D_o"], m["nu"] * r, x, v)
        dp = gas_change(p, m["p_gas"], m["D_c"], -r, x, v)
        return np.concatenate((dc, dp, [v]))

    sol = solve_ivp(rhs, (0, t_end), np.concatenate((c, p, [x0])),
                    method="BDF", rtol=1e-8, atol=1e-10)
    assert sol.success
    return sol.y[-1, -1]


def stefan_loss(eps):
    """Fractional loss of B by O2 storage, diffusion-limited growth."""
    lam = brentq(lambda z: np.sqrt(np.pi) * z * np.exp(z * z) * erf(z)
                 - eps, 0, 1, xtol=1e-17, rtol=1e-14)
    return 1 - 2 * lam**2 / eps


# ---------- stoichiometry and material inputs ----------
nu_co, nu_co2 = o2_per_sic(1), o2_per_sic(2)
assert abs(nu_co - 1.5) < 1e-12 and abs(nu_co2 - 2) < 1e-12
rho_oxide, rho_sic = 2.2, 3.21          # g/cm^3, rough
mass_oxide, mass_sic = 60.08, 40.10     # g/mol
n_oxide = rho_oxide * const.N_A / mass_oxide * 1e-21
n_sic = rho_sic * const.N_A / mass_sic * 1e-21
temperature = 1423.0                    # K
hour = const.hour
run_time = 2 * hour
base = dict(nu=nu_co, N=n_oxide, D_o=2e6, D_c=1e6, h_o=1e9, h_c=1e9,
            k_f=2e4, k_r=0.0, c_gas=5e-5, p_gas=0.0)
what_if = dict(base, k_r=0.2 * base["k_f"])

# ---------- tests of the algebra and of the growth law ----------
general = dict(what_if, h_o=1e5, h_c=3e4, p_gas=2e-5)
for model in (base, what_if, general):
    a, b = coefficients(model)
    for x in (0.0, 10.0, 100.0, 1000.0):
        direct = solve_fluxes(model, x)[4] / model["N"]
        assert abs(direct * (a + 2 * x) / b - 1) < 1e-9
    grown = grow(lambda x: solve_fluxes(model, x)[4] / model["N"],
                 run_time, 15.0)
    assert abs(grown / thickness(model, run_time, 15.0) - 1) < 1e-6

# silicon: one O2 per unit and no CO term
silicon = dict(base, nu=1.0, h_o=1e5)
a_si = 2 * silicon["D_o"] * (1 / silicon["k_f"] + 1 / silicon["h_o"])
b_si = 2 * silicon["D_o"] * silicon["c_gas"] / n_oxide
for x in (0.0, 80.0, 500.0):
    direct = solve_fluxes(silicon, x)[4] / n_oxide
    assert abs(direct * (a_si + 2 * x) / b_si - 1) < 1e-9

# the two parabolic resistances add when the gas holds no CO
b_o = 2 * base["D_o"] * base["c_gas"] / (nu_co * n_oxide)
b_c = (2 * what_if["D_c"] * what_if["k_f"] * what_if["c_gas"]
       / (what_if["k_r"] * n_oxide))
inverse = [n_oxide / solve_fluxes(what_if, x)[4] for x in (100., 300.)]
slope = (inverse[1] - inverse[0]) / 200
assert abs(slope / 2 / (1 / b_o + 1 / b_c) - 1) < 1e-8

# CO diffusivity matters for the rate only if k_r is not zero
slow = {}
for name, model in (("base", base), ("what_if", what_if)):
    slower = dict(model, D_c=model["D_c"] / 10)
    slow[name] = (solve_fluxes(slower, 100.)[4]
                  / solve_fluxes(model, 100.)[4])
assert abs(slow["base"] - 1) < 1e-10 and slow["what_if"] < 0.7

# CO plateau in thick oxide
plateau = base["D_o"] * base["c_gas"] / (nu_co * base["D_c"])
assert abs(solve_fluxes(base, 1e6)[3] / plateau - 1) < 1e-3

# full diffusion problem: departure must vanish as 1/N
deviation = []
for density in (50.0, 100.0):
    test = dict(nu=nu_co, N=density, D_o=1.0, D_c=1.5, h_o=1e12,
                h_c=1e12, k_f=2.0, k_r=0.5, c_gas=1.0, p_gas=0.1)
    a, b = coefficients(test)
    t_end = (2.0**2 + 2 * a - 0.1**2 - 0.1 * a) / b
    full = moving_boundary(test, 0.1, t_end)
    deviation.append(full / thickness(test, t_end, 0.1) - 1)
assert abs(deviation[1]) < 0.01
assert abs(deviation[0] / deviation[1] - 2) < 0.1
assert abs(stefan_loss(0.01) / (0.01 / 3) - 1) < 0.02

# ---------- worked example ----------
a, b = coefficients(base)
x_end = thickness(base, run_time)
c_0, c_i, p_0, p_i, r_end = solve_fluxes(base, x_end)
a_w, b_w = coefficients(what_if)
x_what = thickness(what_if, run_time)
si_face = dict(base, k_f=base["k_f"] / 10)
a_f, b_f = coefficients(si_face)


# ---------- effects left out of the model ----------
def order_rate(x, order):
    """Growth rate for r = k_f c_gas (c_i/c_gas)^order."""
    load = nu_co * base["k_f"] * (1 / base["h_o"] + x / base["D_o"])
    y = brentq(lambda z: load * z**order - (1 - z), 0, 1, xtol=1e-14)
    return base["k_f"] * base["c_gas"] * y**order / n_oxide


assert abs(grow(lambda x: order_rate(x, 1.0), run_time) / x_end - 1) < 1e-6
x_high = grow(lambda x: order_rate(x, 1.5), run_time)
x_low = grow(lambda x: order_rate(x, 0.5), run_time)
fast_length = 10.0                      # nm, rough
x_fast = grow(lambda x: b / (a + 2 * x)
              + b / a * np.exp(-x / fast_length), run_time)
x_co2 = thickness(dict(base, nu=nu_co2), run_time)
activation = 1.5                        # eV, rough, for D_o and k_f
boost = np.exp(activation * const.e / const.k
               * (1 / temperature - 1 / (temperature + 10)))
x_hot = thickness(dict(base, D_o=base["D_o"] * boost,
                       k_f=base["k_f"] * boost), run_time)
eps = base["c_gas"] / (nu_co * n_oxide)
gibbs = -8e5                            # J/mol SiC, rough
co_atm = p_i / base["c_gas"]            # CO as soluble as O2, rough
log_reverse = (gibbs / (const.R * temperature) + np.log(co_atm)
               - 1.5 * np.log(c_i / base["c_gas"])) / np.log(10)


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


def change(label, x):
    print(f"{label}: X = {x:.1f} nm, change {100*(x/x_end-1):+.1f} %")


show("O2 per SiC, CO product", nu_co)
show("O2 per SiC, CO2 product", nu_co2)
show("temperature", temperature, "K")
show("oxide density, rough", rho_oxide, "g/cm^3")
show("SiC density, rough", rho_sic, "g/cm^3")
show("SiO2 units in oxide N", n_oxide, "nm^-3")
show("dissolved O2 at 1 atm C*, rough", base["c_gas"], "nm^-3")
show("D_O, rough", base["D_o"], "nm^2/s")
show("D_C, rough", base["D_c"], "nm^2/s")
show("h_O = h_C, rough", base["h_o"], "nm/s")
show("k_f carbon face, rough", base["k_f"], "nm/s")
show("A, k_r = 0", a, "nm")
show("B, k_r = 0", b * hour, "nm^2/h")
show("B/A, k_r = 0", b / a * hour, "nm/h")
for hours in (0.5, 1, 2, 4, 8):
    print(f"X after {hours} h: {thickness(base, hours*hour):.1f} nm")
show("SiC consumed in 2 h", x_end * n_oxide / n_sic, "nm")
show("growth rate at 2 h", b / (a + 2 * x_end) * hour, "nm/h")
show("reaction rate r at 2 h", r_end, "nm^-2 s^-1")
show("interface O2 / C* at 2 h", c_i / base["c_gas"])
show("interface CO at 2 h", p_i, "nm^-3")
show("same as CO pressure, equal solubility assumed", co_atm, "atm")
show("CO plateau in thick oxide", plateau, "nm^-3")
show("same oxide law with nu = 1: B", b * nu_co * hour, "nm^2/h")
show("what-if k_r", what_if["k_r"], "nm/s")
show("what-if A", a_w, "nm")
show("what-if B", b_w * hour, "nm^2/h")
show("what-if B_O", b_o * hour, "nm^2/h")
show("what-if B_C", b_c * hour, "nm^2/h")
change("what-if after 2 h", x_what)
show("rate ratio, D_C/10, X=100 nm, k_r=0", slow["base"])
show("rate ratio, D_C/10, X=100 nm, what-if", slow["what_if"])
show("silicon face k_f, rough", si_face["k_f"], "nm/s")
show("silicon face B/A", b_f / a_f * hour, "nm/h")
change("silicon face after 2 h", thickness(si_face, run_time))
show("fast-growth decay length, rough", fast_length, "nm")
change("fast initial growth, start rate doubled", x_fast)
change("reaction order 3/2", x_high)
change("reaction order 1/2", x_low)
change("all carbon leaves as CO2", x_co2)
show("activation energy of D_O and k_f, rough", activation, "eV")
change("temperature 10 K higher", x_hot)
show("storage parameter eps = C*/(nu N)", eps)
show("fractional loss of B by O2 storage", stefan_loss(eps), digits=3)
show("full diffusion test, N/C*=50, dX/X", deviation[0], digits=3)
show("full diffusion test, N/C*=100, dX/X", deviation[1], digits=3)
show("reaction Gibbs energy per SiC, rough", gibbs / 1e3, "kJ/mol")
show("log10 of reverse/forward rate", log_reverse, digits=3)
print("PASS")
```

Output:

```
O2 per SiC, CO product: 1.5
O2 per SiC, CO2 product: 2
temperature: 1423 K
oxide density, rough: 2.2 g/cm^3
SiC density, rough: 3.21 g/cm^3
SiO2 units in oxide N: 22.05 nm^-3
dissolved O2 at 1 atm C*, rough: 5e-05 nm^-3
D_O, rough: 2e+06 nm^2/s
D_C, rough: 1e+06 nm^2/s
h_O = h_C, rough: 1e+09 nm/s
k_f carbon face, rough: 2e+04 nm/s
A, k_r = 0: 133.3 nm
B, k_r = 0: 2.177e+04 nm^2/h
B/A, k_r = 0: 163.2 nm/h
X after 0.5 h: 57.1 nm
X after 1 h: 95.2 nm
X after 2 h: 152.4 nm
X after 4 h: 235.8 nm
X after 8 h: 355.9 nm
SiC consumed in 2 h: 69.7 nm
growth rate at 2 h: 49.69 nm/h
reaction rate r at 2 h: 0.3044 nm^-2 s^-1
interface O2 / C* at 2 h: 0.3044
interface CO at 2 h: 4.638e-05 nm^-3
same as CO pressure, equal solubility assumed: 0.9275 atm
CO plateau in thick oxide: 6.667e-05 nm^-3
same oxide law with nu = 1: B: 3.265e+04 nm^2/h
what-if k_r: 4000 nm/s
what-if A: 105.3 nm
what-if B: 1.718e+04 nm^2/h
what-if B_O: 2.177e+04 nm^2/h
what-if B_C: 8.163e+04 nm^2/h
what-if after 2 h: X = 140.1 nm, change -8.1 %
rate ratio, D_C/10, X=100 nm, k_r=0: 1
rate ratio, D_C/10, X=100 nm, what-if: 0.4462
silicon face k_f, rough: 2000 nm/s
silicon face B/A: 16.33 nm/h
silicon face after 2 h: X = 31.9 nm, change -79.1 %
fast-growth decay length, rough: 10 nm
fast initial growth, start rate doubled: X = 155.3 nm, change +1.9 %
reaction order 3/2: X = 138.7 nm, change -9.0 %
reaction order 1/2: X = 173.3 nm, change +13.7 %
all carbon leaves as CO2: X = 137.5 nm, change -9.8 %
activation energy of D_O and k_f, rough: 1.5 eV
temperature 10 K higher: X = 161.1 nm, change +5.7 %
storage parameter eps = C*/(nu N): 1.512e-06
fractional loss of B by O2 storage: 5.04e-07
full diffusion test, N/C*=50, dX/X: -0.00226
full diffusion test, N/C*=100, dX/X: -0.00113
reaction Gibbs energy per SiC, rough: -800 kJ/mol
log10 of reverse/forward rate: -28.6
PASS
```
